Dear colleague,

A regular two-level fraction is governed by one short list of factor products. From that list I derive which effects your reflow study can separate, and which groups of factors it covers completely.

## Premises and conventions

There are $k$ factors, each coded $x_i=-1$ (low) or $x_i=+1$ (high). For a set $S$ of factors, write

$$\chi_S(x)=\prod_{i\in S}x_i,\qquad \chi_\emptyset=1 .$$

Since $x_i^2=1$, products obey $\chi_S\chi_T=\chi_{S\triangle T}$, where $S\triangle T$ contains the factors that lie in exactly one of the two sets.

The expected response is expanded over all $2^k$ sets:

$$\mathrm E\,y(x)=\sum_T\beta_T\,\chi_T(x).$$

I call $\beta_T$ the effect of $T$. It is half the usual high-minus-low difference, and $\beta_\emptyset$, the mean, counts as an effect.

A regular $2^{k-p}$ fraction $D$, with $p\ge1$, consists of the points that satisfy

$$\chi_{W_j}(x)=s_j,\qquad s_j=\pm1,\qquad j=1,\dots,p .$$

The generating words $W_j$ are independent: no product of a nonempty selection of them is the empty word. Their products therefore form a group $\mathcal G$ of $2^p$ distinct words, including $\emptyset$. Each $W\in\mathcal G$ inherits a sign $s_W$, the product of the $s_j$ of its generators, with $s_\emptyset=1$. The statements $\chi_W=s_W$ on $D$ are the defining relation. The resolution $R$ is the length of the shortest nonempty word in $\mathcal G$. Each point of $D$ is run once.

## Step 1: sums over the fraction

Over the full factorial, the sum of $\chi_S$ factorises. Each factor in $S$ contributes $(-1)+(+1)=0$, and each factor outside $S$ contributes 2. Hence

$$\sum_{x\in\{\pm1\}^k}\chi_S(x)=\begin{cases}2^k,&S=\emptyset\\0,&S\neq\emptyset.\end{cases}$$

Membership of $D$ is expressed by

$$1_D(x)=\prod_{j=1}^p\frac{1+s_j\chi_{W_j}(x)}2=2^{-p}\sum_{W\in\mathcal G}s_W\chi_W(x).$$

The product is 1 if every condition holds and 0 if one fails. Expanding it gives one term for each selection of generators, hence one for each word of $\mathcal G$.

Multiply by $\chi_S$ and sum over the full factorial. The term with word $W$ contains $\chi_{S\triangle W}$, which survives if and only if $W=S$. Therefore

$$\sum_{x\in D}\chi_S(x)=\begin{cases}2^{k-p}s_S,&S\in\mathcal G\\0,&S\notin\mathcal G.\end{cases}\tag{1}$$

For $S=\emptyset$ this gives the number of runs, $N=2^{k-p}$.

## Step 2: alias sets

Define the contrast for $S$ by

$$b_S=\frac1N\sum_{x\in D}\chi_S(x)\,y(x).$$

Inserting the expansion of the response gives

$$\mathrm E\,b_S=\sum_T\beta_T\,\frac1N\sum_{x\in D}\chi_{S\triangle T}(x).$$

By (1), a term survives if and only if $S\triangle T=W$ is a word of $\mathcal G$, that is, $T=S\triangle W$. Thus

$$\mathrm E\,b_S=\sum_{W\in\mathcal G}s_W\,\beta_{S\triangle W}.\tag{2}$$

Different words $W$ give different sets $S\triangle W$, so the alias set of $S$ has $2^p$ members. Alias sets are the cosets of the group $\mathcal G$. They are therefore equal or disjoint, and they divide the $2^k$ effects into $2^{k-p}$ sets.

Within an alias set, $\chi_{S\triangle W}=s_W\chi_S$ at every run. The expected responses on $D$ consequently depend on its effects through the single combination (2), and the fraction cannot separate them without further assumptions.

## Step 3: what resolution guarantees

Let two different effects $S$ and $T$ be aliased. Then $S\triangle T$ is a nonempty word, so

$$|S|+|T|\ge|S\triangle T|\ge R .$$

An effect of $a$ factors is therefore not aliased with any other effect of fewer than $R-a$ factors. At $R=4$, main effects are free of one another and of two-factor interactions, while two-factor interactions may be aliased among themselves.

## Step 4: projection

Choose a set $M$ of $m$ factors and ignore the others. Let $n_M(u)$ be the number of runs whose levels on $M$ equal a given combination $u\in\{\pm1\}^m$. Each factor $(1+u_ix_i)/2$ below is 1 on agreement and 0 otherwise, so

$$n_M(u)=\sum_{x\in D}\prod_{i\in M}\frac{1+u_ix_i}2
=2^{-m}\sum_{S\subseteq M}\chi_S(u)\sum_{x\in D}\chi_S(x).$$

Applying (1) leaves the defining words that fit inside $M$:

$$n_M(u)=2^{k-p-m}\sum_{\substack{W\in\mathcal G\\W\subseteq M}}s_W\,\chi_W(u).\tag{3}$$

If $m\le R-1$, no nonempty word fits inside $M$. The sum is then 1, and

$$\boxed{\,n_M(u)=2^{k-p-m}\quad\text{for every }u,\qquad m\le R-1.\,}$$

Every set of $R-1$ factors thus forms a full factorial, with each combination run $2^{k-p-R+1}$ times. This number is a count, hence an integer, so $R-1\le k-p$ follows.

The size $R-1$ cannot be raised for all sets at once. Take $M$ to be a word of length $R$. No other nonempty word fits inside it, and (3) becomes

$$n_M(u)=2^{k-p-R}\,[1+s_M\chi_M(u)],$$

which vanishes for half of the combinations.

There is also a consequence for estimation. Suppose the expected response depends on the factors in $M$ alone, with $m\le R-1$. Then $\beta_T=0$ unless $T\subseteq M$. Two different subsets of $M$ cannot be aliased, because their difference would be a nonempty word inside $M$. Equation (2) reduces to $\mathrm E\,b_S=\beta_S$ for every $S\subseteq M$.

## Your $2^{8-4}$ reflow study

Let the factors be peak temperature (A), time above liquidus (B), heating rate (C), cooling rate (D), flux volume (E), oxygen fraction in the nitrogen (F), pad diameter (G) and solder volume (H). The response is bump height. Choose

$$E=BCD,\quad F=ACD,\quad G=ABC,\quad H=ABD .$$

The generating words are $BCDE$, $ACDF$, $ABCG$ and $ABDH$, all with sign $+1$. Multiplying them in every combination gives the defining relation

$$\begin{aligned}1&=BCDE=ACDF=ABCG=ABDH\\&=ABEF=ADEG=ACEH=BDFG=BCFH=CDGH\\&=CEFG=DEFH=BEGH=AFGH=ABCDEFGH.\end{aligned}$$

There are 14 words of length four and one of length eight, so $R=4$. The study has 16 runs, and each alias set has 16 members.

**Projection.** Each of the 56 sets of three factors forms a full $2^3$ factorial with 2 runs per combination. For example, $A=B=C=+1$ forces $G=+1$ and $E=F=H=D$, which leaves one run with $D=+1$ and one with $D=-1$. Of the 70 sets of four factors, the 14 that are words give half of a $2^4$ factorial, each combination run twice. The other 56 contain no word and, by (3), give a full $2^4$ factorial run once.

**Aliasing.** Multiplying $AB$ by $ABCG$, $ABDH$ and $ABEF$ shows that its two-factor aliases are $CG$, $DH$ and $EF$. Consider a model process with these assumed effects on height: mean 75 µm, $\beta_A=$ −1.2 µm, $\beta_B=$ −0.7 µm, $\beta_{AB}=$ 0.8 µm and $\beta_{CG}=$ −0.5 µm, with all others zero. Equation (2) gives

$$\mathrm E\,b_{AB}=\beta_{AB}+\beta_{CG},$$

which is 0.30 µm. The contrast understates $\beta_{AB}$ because the interaction of heating rate with pad diameter enters with the opposite sign.

Assume also that run errors are independent with a common standard deviation $\sigma=$ 0.6 µm. Each run enters $b_{AB}$ with weight $\pm1/N$, so its variance is $N\sigma^2/N^2=\sigma^2/N$. The standard error is $\sigma/\sqrt N=$ 0.15 µm.

Now change one premise: let the expected height depend on A, B and C alone, so that $\beta_{CG}=0$, and keep the other assumed values. The same runs then form the twice-run $2^3$ factorial, and the expected contrast is $\beta_{AB}$ itself, 0.80 µm, with the same standard error.